# Quantum defects of non-penetrating Rydberg states from core polarization: test program

```python
# Result under test (atomic units): a Rydberg electron outside a core of charge +1
# and dipole polarizability alpha feels -1/r - alpha/(2 r^4).  To first order
#   delta = alpha*(3n^2-l(l+1)) / (4 n^2 (l-1/2) l (l+1/2)(l+1)(l+3/2)),  l >= 1,
# where E = -1/(2(n-delta)^2).  For n >> l >> 1 it tends to 3 alpha/(4 l^5).
# n, l: principal and orbital quantum numbers; r: distance from the nucleus.
# The core of the example is Li+, treated by full CI for its two electrons.
from fractions import Fraction
from math import comb, factorial
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln, jv
from pyscf import gto, ao2mo

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10


def product5(l):
    """(l-1/2) l (l+1/2)(l+1)(l+3/2) as an exact fraction."""
    h = Fraction(1, 2)
    return (l - h) * l * (l + h) * (l + 1) * (l + 3 * h)


def r4_formula(n, l):
    return Fraction(3 * n * n - l * (l + 1)) / (2 * n**5 * product5(l))


def defect_formula(n, l, alpha):
    return alpha * float(Fraction(3 * n * n - l * (l + 1))
                         / (4 * n * n * product5(l)))


def defect_high_n(l, alpha):
    return 3 * alpha / (4 * float(product5(l)))


# ---------- hydrogenic means from explicit exact integrals ----------
def exact_mean(n, l, s):
    """<r^s> by termwise integration of the squared Laguerre polynomial."""
    k, a = n - l - 1, 2 * l + 1
    c = [Fraction((-1)**i * comb(k + a, k - i), factorial(i))
         for i in range(k + 1)]

    def integral(power):
        return sum(c[i] * c[j] * factorial(i + j + power)
                   for i in range(k + 1) for j in range(k + 1))
    return Fraction(n, 2)**s * integral(2 * l + 2 + s) / integral(2 * l + 2)


for n in range(2, 10):
    for l in range(1, n):
        m2, m3, m4 = (exact_mean(n, l, -p) for p in (2, 3, 4))
        assert m2 == Fraction(2, n**3 * (2 * l + 1))
        assert m3 == m2 / (l * (l + 1))
        assert (2 * l - 1) * (2 * l + 3) * m4 == 6 * m3 - 2 * m2 / n**2
        assert m4 == r4_formula(n, l)


# ---------- limit n -> infinity from zero-energy Coulomb waves ----------
def bessel_defect(l):
    """delta/alpha from u^2 = 2 r J_{2l+1}(sqrt(8r))^2 / n^3."""
    y = np.linspace(1e-6, 40.0 * (2 * l + 1), 40001)
    return 128 * simpson(jv(2 * l + 1, y)**2 / y**5, x=y)


for l in (2, 3, 5, 10, 40):
    assert abs(bessel_defect(l) / defect_high_n(l, 1.0) - 1) < 1e-4
excess40 = 3 / (4 * 40**5) / bessel_defect(40) - 1
assert abs(excess40 - 5 / (2 * 40)) < 2e-3
circular_l = 79
circular_ratio = float(exact_mean(80, circular_l, -4) * 80**3 / 2
                       / Fraction(3, 4 * circular_l**5))
assert abs(circular_ratio - 2 / 3) < 0.03

# classical time average over a Kepler ellipse, using the eccentric anomaly
n_cl, l_cl = 20, 8
ecc = np.sqrt(1 - l_cl**2 / n_cl**2)
anomaly = 2 * np.pi * np.arange(4000) / 4000
kepler_r4 = np.mean((1 - ecc * np.cos(anomaly))**-3) / n_cl**8
kepler_formula = (3 - l_cl**2 / n_cl**2) / (2 * n_cl**3 * l_cl**5)
assert abs(kepler_r4 / kepler_formula - 1) < 1e-9


# ---------- two-electron full CI for the Li+ core ----------
class Core:
    def __init__(self, with_d):
        shells = [[0, [0.3 * 2.8**k, 1.0]] for k in range(10)]
        shells += [[1, [0.25 * 2.3**k, 1.0]] for k in range(7)]
        if with_d:
            shells += [[2, [0.6 * 2.4**k, 1.0]] for k in range(4)]
        self.mol = gto.M(atom="Li 0 0 0", charge=1, basis={"Li": shells},
                         verbose=0)
        val, vec = np.linalg.eigh(self.mol.intor("int1e_ovlp"))
        self.X = vec / np.sqrt(val)
        self.n = self.X.shape[1]
        self.i, self.j = np.tril_indices(self.n)
        self.norm = np.where(self.i == self.j, 0.5, np.sqrt(0.5))
        eri = ao2mo.incore.full(self.mol.intor("int2e", aosym="s8"), self.X)
        eri = ao2mo.restore(1, eri, self.n)
        i, j = self.i, self.j
        two = eri[i[:, None], i[None], j[:, None], j[None]]
        two = two + eri[i[:, None], j[None], j[:, None], i[None]]
        two *= 2 * np.outer(self.norm, self.norm)
        h = self.mol.intor("int1e_kin") + self.mol.intor("int1e_nuc")
        self.H = two + self.one_body(h)
        self.E0, self.psi = self.ground(self.H)
        self.Z = self.one_body(self.mol.intor("int1e_r")[2])
        source = self.Z @ self.psi
        shifted = self.H - self.E0 * np.eye(len(source))
        shifted += np.outer(self.psi, self.psi)
        response = np.linalg.solve(shifted, source)
        self.alpha = 2 * source @ response
        self.mean_excitation = self.alpha / (2 * response @ response)

    def one_body(self, ao_matrix):
        """Sum of a one-electron operator over both electrons, singlet pairs."""
        a, one = self.X.T @ ao_matrix @ self.X, np.eye(self.n)
        ii, jj = np.ix_(self.i, self.i), np.ix_(self.j, self.j)
        ij, ji = np.ix_(self.i, self.j), np.ix_(self.j, self.i)
        full = a[ii] * one[jj] + one[ii] * a[jj]
        full += a[ij] * one[ji] + one[ij] * a[ji]
        return 2 * np.outer(self.norm, self.norm) * full

    @staticmethod
    def ground(H):
        val, vec = eigh(H, subset_by_index=[0, 0])
        return val[0], vec[:, 0]

    def charge_shift(self, R):
        """Energy change from a charge -1 at distance R, without -1/R."""
        with self.mol.with_rinv_origin((0.0, 0.0, R)):
            repulsion = self.one_body(self.mol.intor("int1e_rinv"))
        return self.ground(self.H + repulsion)[0] - 3 / R - self.E0 + 1 / R


alpha_sp = Core(False).alpha
core = Core(True)
alpha = core.alpha
field = 0.01
alpha_field = -2 * (core.ground(core.H + field * core.Z)[0] - core.E0) / field**2
assert abs(alpha_field / alpha - 1) < 2e-3
assert abs(alpha_sp / alpha - 1) < 0.05
rms_radius = np.sqrt(core.psi @ core.one_body(core.mol.intor("int1e_r2"))
                     @ core.psi / 2)
charge_rows = []
for R_angstrom in (3.0, 6.0):
    R = R_angstrom / BOHR
    charge_rows.append((R_angstrom, core.charge_shift(R), -alpha / (2 * R**4)))
deviation = [abs(row[1] / row[2] - 1) for row in charge_rows]
assert deviation[1] < 0.01 and deviation[1] < deviation[0] < 0.05

# ---------- diagonalization of the cut-off radial Hamiltonian ----------
NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)


def sturmian(l, k, x):
    """Coulomb Sturmian, orthonormal with weight 1/x, x = 2r/n."""
    log_size = (l + 1) * np.log(x) - x / 2
    log_size = log_size + 0.5 * (gammaln(k + 1) - gammaln(k + 2 * l + 2))
    return np.exp(log_size) * eval_genlaguerre(k, 2 * l + 1, x)


def radial_levels(n, l, polarizability, cutoff, size=60):
    """Energies relative to -1/(2n^2), and the first-order shift."""
    t_max = np.sqrt(450.0)
    t = t_max * (NODES + 1) / 2
    r = n * t**2 / 2
    dr = n * t * WEIGHTS * t_max / 2
    S = np.array([sturmian(l, k, t**2) for k in range(size)])
    V = polarizability / (2 * r**4) * np.expm1(-(r / cutoff)**6)
    overlap, potential = (S * dr) @ S.T, (S * dr * V) @ S.T
    coulomb = np.diag((np.arange(size) + l + 1 - n) / n)
    k0 = n - l - 1
    levels = eigh(coulomb + potential, overlap, eigvals_only=True)
    return levels, potential[k0, k0] / overlap[k0, k0]


def nearest_shift(levels):
    return levels[np.argmin(np.abs(levels))]


def defect_numeric(n, l, polarizability, cutoff):
    w = nearest_shift(radial_levels(n, l, polarizability, cutoff)[0])
    return n - 1 / np.sqrt(1 / n**2 - 2 * w)


N = 10
bare = radial_levels(N, 3, 0.0, 1.0)[0]
assert np.min(np.abs(bare - (1 / (2 * N**2) - 1 / (2 * (N + 1)**2)))) < 1e-10

# the remainder beyond first order must grow as alpha squared
remainders = []
for a in (1.0, 2.0):
    levels, first = radial_levels(N, 3, a, 1.0)
    remainders.append(nearest_shift(levels) - first)
second_order_ratio = remainders[1] / remainders[0]
assert abs(second_order_ratio - 4) < 0.3

# In this finite radial basis the p-state defect at the smaller cutoff is
# converged to about two digits only, fewer than are printed.
cut_small, cut_large = 0.3 / BOHR, 0.6 / BOHR
table = []
for l in range(1, 6):
    table.append((l, defect_formula(N, l, alpha),
                  defect_numeric(N, l, alpha, cut_small),
                  defect_numeric(N, l, alpha, cut_large),
                  defect_high_n(l, alpha), 3 * alpha / (4 * l**5)))
for l, first, small, large, _, _ in table:
    if l >= 3:
        assert abs(small / first - 1) < 0.01 and abs(large / first - 1) < 0.01
assert abs(table[0][2] / table[0][3] - 1) > 0.1


def inside_probability(n, l, radius):
    r = radius * (NODES + 1) / 2
    density = sturmian(l, n - l - 1, 2 * r / n)**2 / n**2
    return np.sum(density * WEIGHTS) * radius / 2


inside = {l: inside_probability(N, l, 1 / BOHR) for l in (1, 2, 3)}
assert inside[1] > inside[2] > inside[3]

# ---------- worked example: lithium 10f ----------
L = 3
r4 = float(exact_mean(N, L, -4))
shift = -alpha * r4 / 2
delta = -N**3 * shift
turning = N**2 * (1 - np.sqrt(1 - L * (L + 1) / N**2))
frequency = np.sqrt(L * (L + 1)) / turning**2
shift_numeric = nearest_shift(radial_levels(N, L, alpha, cut_small)[0])
assert turning > 3 * rms_radius and frequency < 0.2 * core.mean_excitation

print("LI+ CORE, full CI in a finite Gaussian basis")
print(f"ground energy = {core.E0 * HARTREE:.3f} eV")
print(f"alpha, s and p basis = {alpha_sp * BOHR**3:.5f} angstrom^3")
print(f"alpha, s, p, d basis = {alpha * BOHR**3:.5f} angstrom^3")
print(f"  the same, converted = {alpha:.4f} bohr^3")
print(f"alpha from finite field = {alpha_field * BOHR**3:.5f} angstrom^3")
print(f"rms electron radius = {rms_radius * BOHR:.3f} angstrom")
print(f"mean excitation energy = {core.mean_excitation * HARTREE:.1f} eV")
print("Charge -1 at R: energy beyond -1/R, CI and -alpha/(2R^4)")
for R_angstrom, ci, model in charge_rows:
    print(f"R = {R_angstrom:.1f} angstrom: CI {ci * HARTREE:.4e} eV,"
          f" model {model * HARTREE:.4e} eV")
print("LITHIUM 10f")
print(f"Coulomb constant e^2/(4 pi eps0) = {HARTREE * BOHR:.4f} eV angstrom")
print(f"Hartree energy = {HARTREE:.4f} eV")
print(f"hydrogenic energy = {-HARTREE / (2 * N**2):.6f} eV")
print(f"mean r^-4 = {r4 / BOHR**4:.4e} angstrom^-4")
print(f"first-order shift = {shift * HARTREE:.4e} eV")
print(f"shift by diagonalization = {shift_numeric * HARTREE:.4e} eV")
print(f"delta, first order = {delta:.4e} (no unit)")
print(f"inner turning point = {turning * BOHR:.3f} angstrom")
print(f"hbar * angular frequency there = {frequency * HARTREE:.2f} eV")
for l in (1, 2, 3):
    print(f"probability inside 1 angstrom, n=10, l={l}: {inside[l]:.2e}")
print("QUANTUM DEFECTS at n=10 (no unit); cutoffs 0.3 and 0.6 angstrom")
print("l  first order  cut 0.3     cut 0.6     n->infinity 3alpha/(4l^5)")
for l, *values in table:
    print(f"{l}  " + "  ".join(f"{v:.4e}" for v in values))
print("LIMITS AND CHECKS (no unit)")
print(f"relative excess of 3alpha/(4l^5), l=40, n->infinity: {excess40:.4f}")
print(f"delta/(3alpha/(4l^5)) for circular n=80, l=79: {circular_ratio:.4f}")
print(f"remainder ratio when alpha doubles: {second_order_ratio:.3f}")
print(f"Kepler average / its formula, n=20, l=8: {kepler_r4/kepler_formula:.8f}")
print("all good")
```

It prints:

```
LI+ CORE, full CI in a finite Gaussian basis
ground energy = -198.054 eV
alpha, s and p basis = 0.02837 angstrom^3
alpha, s, p, d basis = 0.02853 angstrom^3
  the same, converted = 0.1925 bohr^3
alpha from finite field = 0.02853 angstrom^3
rms electron radius = 0.354 angstrom
mean excitation energy = 74.2 eV
Charge -1 at R: energy beyond -1/R, CI and -alpha/(2R^4)
R = 3.0 angstrom: CI -2.5723e-03 eV, model -2.5361e-03 eV
R = 6.0 angstrom: CI -1.5914e-04 eV, model -1.5851e-04 eV
LITHIUM 10f
Coulomb constant e^2/(4 pi eps0) = 14.3996 eV angstrom
Hartree energy = 27.2114 eV
hydrogenic energy = -0.136057 eV
mean r^-4 = 3.8865e-05 angstrom^-4
first-order shift = -7.9838e-06 eV
shift by diagonalization = -7.9919e-06 eV
delta, first order = 2.9340e-04 (no unit)
inner turning point = 3.276 angstrom
hbar * angular frequency there = 2.46 eV
probability inside 1 angstrom, n=10, l=1: 3.99e-04
probability inside 1 angstrom, n=10, l=2: 1.67e-05
probability inside 1 angstrom, n=10, l=3: 1.25e-07
QUANTUM DEFECTS at n=10 (no unit); cutoffs 0.3 and 0.6 angstrom
l  first order  cut 0.3     cut 0.6     n->infinity 3alpha/(4l^5)
1  3.8252e-02  2.3131e-02  1.1622e-02  3.8509e-02  1.4441e-01
2  1.7971e-03  1.7987e-03  1.7103e-03  1.8338e-03  4.5128e-03
3  2.9340e-04  2.9368e-04  2.9351e-04  3.0563e-04  5.9427e-04
4  7.7796e-05  7.7809e-05  7.7809e-05  8.3352e-05  1.4102e-04
5  2.6929e-05  2.6931e-05  2.6931e-05  2.9921e-05  4.6211e-05
LIMITS AND CHECKS (no unit)
relative excess of 3alpha/(4l^5), l=40, n->infinity: 0.0633
delta/(3alpha/(4l^5)) for circular n=80, l=79: 0.6501
remainder ratio when alpha doubles: 4.052
Kepler average / its formula, n=20, l=8: 1.00000000
all good
```
